# A solvable zeroth-order kernel for positronium

## Premises and conventions

I use $\hbar=c=1$, $\alpha=e^2/4\pi$ and the rest frame, with total energy $P_0$ restricted to $0<P_0<2m$. The positron enters as a second fermion of mass $m$, written in charge-conjugated form; annihilation is left out of the zeroth-order kernel. Particle 1 has energy $P_0/2+p_0$ and momentum $\mathbf p$, particle 2 has $P_0/2-p_0$ and $-\mathbf p$. Momentum operators act with the measure $d^3p'/(2\pi)^3$, so the unit operator has the kernel $(2\pi)^3\delta^3(\mathbf p-\mathbf p')$.

The Dirac Hamiltonian is $h_D(\mathbf k)=\mathbf a\cdot\mathbf k+\beta m$, where $\mathbf a$ and $\beta$ are the Dirac matrices. With $E=\sqrt{p^2+m^2}$, the energy projectors are $\Lambda_\pm=\tfrac12(1\pm h_D/E)$. I multiply each propagator by $\beta$ from the right and the kernel by $\beta_1\beta_2$ from the left, which leaves their products unchanged. The propagator is then
$$D(k_0,\mathbf k)=\frac{i\Lambda_+(\mathbf k)}{k_0-E+i0}+\frac{i\Lambda_-(\mathbf k)}{k_0+E-i0}.$$

**Spin dressing.** Let $\beta_+=(1+\beta)/2$ and
$$U(\mathbf p)=\sqrt{\frac{2E}{E+m}}\;\Lambda_+(\mathbf p)\,\beta_+ .$$
From $\beta_+\Lambda_+\beta_+=\frac{E+m}{2E}\beta_+$ and $\Lambda_+\beta_+\Lambda_+=\frac{E+m}{2E}\Lambda_+$ I get
$$U^\dagger U=\beta_+,\qquad UU^\dagger=\Lambda_+ .$$
So $U$ maps two-component spinors isometrically onto positive-energy spinors. For the pair I write $\mathcal U(\mathbf p)=U_1(\mathbf p)U_2(-\mathbf p)$.

**Kinematic dressing.** Define
$$g(p)=\sqrt{\frac{4m}{P_0+2E(p)}},\qquad v(\mathbf p,\mathbf p')=-\frac{4\pi\alpha}{|\mathbf p-\mathbf p'|^2}.$$
The zeroth-order kernel is $K_0=-i\,\mathcal U(\mathbf p)\,V(\mathbf p,\mathbf p')\,\mathcal U^\dagger(\mathbf p')$ with
$$V(\mathbf p,\mathbf p')=g(p)\,v(\mathbf p,\mathbf p')\,g(p').$$
It is independent of the relative energies, but it depends on $P_0$ through $g$. This is a Barbieri–Remiddi-type kernel, in the normalisation fixed here.

**Claim.** With
$$\gamma^2=m^2-\frac{P_0^2}{4},$$
the Bethe–Salpeter equation with $K_0$ is equivalent to a Schrödinger–Coulomb equation, and for $\alpha<2$ its bound-state masses are
$$M_n=2m\sqrt{1-\frac{\alpha^2}{4n^2}},\qquad n=1,2,\dots$$
The wave functions and the Green function follow in closed form.

## Derivation A: relative-energy integral and radial equation

**Step 1: remove the relative energy.** The bound-state equation is
$$\Psi(p_0,\mathbf p)=D_1D_2\int\!\frac{d^4p'}{(2\pi)^4}\,K_0(\mathbf p,\mathbf p')\,\Psi(p_0',\mathbf p').$$
The factor $\mathcal U(\mathbf p)$ on the left of $K_0$ selects $\Lambda_+\Lambda_+$ in $D_1D_2$. Hence
$$\int\frac{dp_0}{2\pi}\,\Psi(p_0,\mathbf p)=\mathcal U(\mathbf p)\,\phi(\mathbf p),$$
where $\phi$ carries two two-valued spin indices.

Let $w=E-P_0/2$, which is positive because $P_0<2m$. The required integral is
$$\int\frac{dp_0}{2\pi}\,\frac{i^2}{(p_0-w+i0)(-p_0-w+i0)}=-\frac{i}{2w}=\frac{i}{P_0-2E}.$$
To obtain it, rotate $p_0=iy$. The poles at $p_0=\pm(w-i0)$ are not crossed, and the integral becomes $-i\int dy/[2\pi(y^2+w^2)]$. Multiplication by the factor $-i$ in $K_0$ gives
$$(P_0-2E)\,\phi(\mathbf p)=\int\!\frac{d^3p'}{(2\pi)^3}\,V(\mathbf p,\mathbf p')\,\phi(\mathbf p').$$

**Step 2: factorise.** The kinematic factor was chosen so that
$$P_0-2E=\frac{P_0^2-4E^2}{P_0+2E}=-\frac{4(p^2+\gamma^2)}{P_0+2E}=-\frac{g^2}{m}(p^2+\gamma^2).$$
As operators, therefore,
$$P_0-2E-V=g\,(\varepsilon-h)\,g,\qquad h=\frac{p^2}{m}-\frac{\alpha}{r},\qquad \varepsilon=-\frac{\gamma^2}{m}.$$
With $\chi=g\phi$, the bound-state equation becomes
$$h\chi=\varepsilon\chi .$$
This is the Schrödinger–Coulomb equation with reduced mass $m/2$. No expansion in $\alpha$ or in $p/m$ has been made.

**Step 3: solve it.** Put $\chi=u(r)Y_{lm}/r$, $z=2\gamma r$ and $\nu=m\alpha/(2\gamma)$. Then
$$\frac{d^2u}{dz^2}+\left[-\frac14+\frac{\nu}{z}-\frac{l(l+1)}{z^2}\right]u=0 .$$
The solution regular at the origin is the Whittaker function $M_{\nu,l+1/2}(z)$, and the solution decaying at infinity is $W_{\nu,l+1/2}(z)$. For $l=0$ a nonzero $u(0)$ is excluded, since $\nabla^2(1/r)$ would add a delta function to the equation. The Wronskian is
$$MW'-M'W=-\frac{\Gamma(2l+2)}{\Gamma(l+1-\nu)} .$$
A bound state requires the two solutions to be proportional, so the Wronskian must vanish. This happens at $\nu=l+1+k$ with $k=0,1,\dots$, that is,
$$\nu=n,\qquad \gamma_n=\frac{m\alpha}{2n}.$$
Inserting $\gamma_n^2=m^2-M_n^2/4$ and taking the positive root gives the claimed mass formula.

**Step 4: Green function.** Let $\mathcal G$ be the equal-time Green function between two-component spinors, defined by $(P_0-2E-V)\mathcal G=1$. The factorisation gives
$$\mathcal G=g^{-1}(\varepsilon-h)^{-1}g^{-1}.$$
In coordinate space,
$$(\varepsilon-h)^{-1}(\mathbf r,\mathbf r')=\sum_{lm}\frac{G_l(r,r')}{rr'}\,Y_{lm}(\hat{\mathbf r})Y^*_{lm}(\hat{\mathbf r}'),$$
$$G_l=-\frac{m}{2\gamma}\frac{\Gamma(l+1-\nu)}{\Gamma(2l+2)}\,M_{\nu,l+1/2}(2\gamma r_<)\,W_{\nu,l+1/2}(2\gamma r_>).$$
The prefactor follows from the jump $m$ that the equation demands in $\partial_rG_l$ at $r=r'$.

**Step 5: the 1S amplitude.** For $n=1$ the normalised solution is $\chi=\sqrt{\gamma^3/\pi}\,e^{-\gamma r}$, with Fourier transform
$$\chi_{1S}(\mathbf p)=\frac{8\sqrt\pi\,\gamma^{5/2}}{(p^2+\gamma^2)^2},\qquad \gamma=\frac{m\alpha}{2}.$$
Near its mass, $\varepsilon-\varepsilon_1=\frac{M_1}{2m}(P_0-M_1)+\dots$. Thus the residue of $\mathcal G$ fixes the amplitude, apart from a constant spin factor of unit norm:
$$\phi_{1S}=\sqrt{\frac{2m}{M_1}}\,\frac{\chi_{1S}}{g}=\sqrt{\frac{M_1+2E}{2M_1}}\;\chi_{1S}(\mathbf p).$$

## Derivation B: time-ordered ladder on the three-sphere

Here I start from the sum of repeated interactions. I use neither the relative-energy integral nor the radial differential equation.

**Step 1: sum in time.** In the time representation the positive-energy part of $D$ is $\theta(t)\Lambda_+e^{-iEt}$. Each kernel acts on both particles at one instant, and its spin factors admit positive energies alone. The interactions are therefore ordered in time, and between two of them the pair acquires the factor $\theta(\tau)e^{-2iE\tau}$.

Since $V$ depends on the total energy, I first hold the parameter inside $g$ at a fixed number $\lambda$. The transform of one interval, with $P_0$ given a positive imaginary part, is
$$\int_0^\infty d\tau\,e^{i(P_0-2E)\tau}=\frac{i}{P_0-2E}.$$
Each interaction contributes $-iV$. I now set $\lambda=P_0$, which is allowed because $P_0$ is a parameter in every term of the transformed series. With $R=(P_0-2E)^{-1}$, the sum is $i\mathcal G$, where
$$\mathcal G=R+RVR+RVRVR+\dots$$
For $0<P_0<2m$ the denominators do not vanish, and the imaginary part can be removed.

**Step 2: symmetrise.** Let $b(p)=\sqrt{m/(p^2+\gamma^2)}$. Direct multiplication confirms $R=-b^2/g^2$, since $(2E-P_0)(2E+P_0)=4(p^2+\gamma^2)$. The factors $g$ between successive interactions cancel, leaving
$$\mathcal G=-\frac{b}{g}\left(\sum_{j=0}^\infty B^j\right)\frac{b}{g},\qquad B(\mathbf p,\mathbf p')=b(p)\,\frac{4\pi\alpha}{|\mathbf p-\mathbf p'|^2}\,b(p').$$

**Step 3: map momentum space to a sphere.** Define the unit four-vector
$$\xi=\left(\frac{2\gamma\mathbf p}{p^2+\gamma^2},\;\frac{\gamma^2-p^2}{\gamma^2+p^2}\right).$$
If $\omega$ is the angle between $\xi$ and $\xi'$, then
$$s\equiv|\xi-\xi'|^2=2-2\cos\omega=\frac{4\gamma^2|\mathbf p-\mathbf p'|^2}{(p^2+\gamma^2)(p'^2+\gamma^2)} ,$$
$$d\Omega=J\,d^3p,\qquad J=\left(\frac{2\gamma}{p^2+\gamma^2}\right)^3 .$$
Substitution gives
$$B=4\pi\nu\,\frac{\sqrt{JJ'}}{s},\qquad \nu=\frac{m\alpha}{2\gamma}.$$

**Step 4: diagonalise.** The operator $1/s$ is rotation invariant on $S^3$, so the hyperspherical harmonics of degree $n-1$ diagonalise it. The Funk–Hecke theorem gives their eigenvalue:
$$4\pi\int_0^\pi d\omega\,\frac{\sin^2\omega}{2-2\cos\omega}\,\frac{\sin n\omega}{n\sin\omega}
=\frac{2\pi}{n}\int_0^\pi d\omega\,(1+\cos\omega)\frac{\sin n\omega}{\sin\omega}=\frac{2\pi^2}{n}.$$
In the last integral, the term 1 contributes $\pi$ for odd $n$ and zero for even $n$; the term $\cos\omega$ does the reverse. Including the measure $1/(2\pi)^3$, the eigenvalues of $B$ are
$$\frac{4\pi\nu}{8\pi^3}\,\frac{2\pi^2}{n}=\frac{\nu}{n}.$$
The series converges in operator norm for $\nu<1$. Completeness of the harmonics then gives
$$(1-B)^{-1}=\sum_{n=1}^\infty\frac{n}{n-\nu}\,\Pi_n ,$$
where $\Pi_n$ projects onto degree $n-1$. This expression continues the inverse to every noninteger $\nu>0$. Its poles lie at $\nu=n$, so
$$\frac{m\alpha}{2n}=\sqrt{m^2-\frac{M_n^2}{4}},$$
which gives the same masses.

**Step 5: sum the harmonics.** On the sphere, the kernel of $\Pi_n$ is $n\sin(n\omega)/(2\pi^2\sin\omega)$. I split
$$\frac{n}{n-\nu}=1+\frac{\nu}{n}+\frac{\nu^2}{n(n-\nu)} .$$
The first term gives the delta function and the second reproduces $B$. For the third, with $\nu<1$, I use
$$\frac1{n-\nu}=\int_0^1dx\,x^{n-1-\nu},\qquad \sum_{n=1}^\infty x^{n-1}\frac{\sin n\omega}{\sin\omega}=\frac1{(1-x)^2+xs}.$$
The result is
$$\mathcal G(\mathbf p,\mathbf p')=-\frac{1}{g(p)g(p')}\left\{\frac{m(2\pi)^3\delta^3(\mathbf p-\mathbf p')}{p^2+\gamma^2}+\frac{32\pi m\gamma^3\,L(s)}{(p^2+\gamma^2)^2(p'^2+\gamma^2)^2}\right\},$$
$$L(s)=\frac{\nu}{s}+\nu^2\int_0^1\frac{x^{-\nu}\,dx}{(1-x)^2+xs}.$$

**Step 6: read off 1S.** At $\nu\to1$ the lower end of the integral gives $L\to1/(1-\nu)$. Since $\gamma^2=m^2-P_0^2/4$,
$$1-\nu=-\frac{M_1}{4\gamma^2}(P_0-M_1)+\dots$$
The residue of $\mathcal G$ is therefore
$$\frac{128\pi m\gamma^5}{M_1\,g(p)g(p')\,(p^2+\gamma^2)^2(p'^2+\gamma^2)^2}=\phi_{1S}(\mathbf p)\,\phi_{1S}(\mathbf p'),$$
with the same $\phi_{1S}$ as in derivation A.

**Cross-check of the Green functions.** The function $e^{-\gamma r}/r$ transforms to a multiple of $1/(p^2+\gamma^2)$, which is $b^{-1}$ times the $n=1$ eigenfunction of $B$. Route B consequently predicts
$$(\varepsilon-h)^{-1}\frac{e^{-\gamma r}}{r}=-\frac{m}{2\gamma(1-\nu)}\,e^{-\gamma r}.$$
I integrated the Whittaker form of $G_0$ against this source at $\nu=1/2$, $2\gamma r=1$, and it gives the same value.

## Positronium 1S and perturbation theory

Expansion of the mass formula gives
$$M_n=2m-\frac{m\alpha^2}{4n^2}-\frac{m\alpha^4}{64n^4}+O(m\alpha^6).$$
For 1S, with the electron mass and the fine-structure constant inserted:

| Quantity in the zeroth-order problem | Value |
|---|---|
| $2m-M_1$ | 6.80287 eV |
| $m\alpha^4/64$, contained in it | 0.0226 meV |
| decay length $1/\gamma$ | 0.106 nm |

The kernel acts as the unit operator on the two-component spins. The singlet and the three triplet states of 1S are therefore degenerate at this order.

The full Bethe–Salpeter amplitude follows by restoring the relative energy:
$$\Psi(p_0,\mathbf p)=\mathcal U(\mathbf p)\,\phi_{1S}(\mathbf p)\,\frac{2iw}{p_0^2-w^2+i0},\qquad w=E-\frac{M_1}{2}.$$
Its integral over $dp_0/2\pi$ returns $\mathcal U\phi_{1S}$. The conjugate amplitude $\bar\Psi$ has $\phi_{1S}^\dagger\mathcal U^\dagger$ and the same scalar function of $p_0$, without complex conjugation of that function.

The full four-dimensional Green function is
$$G=G_0+G_0K_0G_0+G_0K_0\,(i\,\mathcal U\mathcal G\mathcal U^\dagger)\,K_0G_0,\qquad G_0=D_1D_2 .$$
Near the 1S mass it behaves as $i\sum_\sigma\Psi_\sigma\bar\Psi_\sigma/(P_0-M_1)$, where $\sigma$ labels the four spin states. Let the complete kernel be $K_0+\delta K$. The first correction $G\,\delta K\,G$ has a double pole. Comparison with the expansion of $i/(P_0-M_1-\delta M)$ shows that the first-order shifts are the eigenvalues of
$$\delta M_{\sigma\sigma'}=i\int\!\frac{d^4p}{(2\pi)^4}\frac{d^4p'}{(2\pi)^4}\,\bar\Psi_\sigma(p)\,\delta K(p,p')\,\Psi_{\sigma'}(p'),$$
with $\delta K$ evaluated at $P_0=M_1$.

A change of coupling tests the normalisation. For $\delta K=\eta K_0$ the formula gives
$$\delta M=\eta\,\frac{2m}{M_1}\left\langle-\frac{\alpha}{r}\right\rangle=-\eta\,\frac{m^2\alpha^2}{M_1}.$$
This equals $\eta\,\alpha\,\partial M_1/\partial\alpha$ from the mass formula, as it must.

## What each route assumes

**Both routes** assume equal masses, the rest frame, $0<P_0<2m$, $0<\alpha<2$ and the kernel $K_0$ as defined above. The mass formula is the solution for that kernel; the rest of the interaction belongs to $\delta K$.

**Route A** assumes the Feynman pole prescription for the relative-energy integral. It also needs regularity of the Coulomb wave function at the origin, decay at infinity, and the Wronskian of the Whittaker functions.

**Route B** assumes the time-ordered form of the same propagators and a kernel acting at one instant. The ladder sum starts in the region $\nu<1$; the excited levels follow by continuation in $\nu$. The diagonalisation uses the Funk–Hecke theorem and completeness of the harmonics on $S^3$. The integral form of $L$ requires $\nu<1$, while the harmonic sum supplies its continuation.